# Dynamic localization on a driven chain, and its loss through second-neighbour hopping: a program that tests the result

```python
# RESULT UNDER TEST: dynamic localization and its loss by second-neighbour hopping.
# Chain band: eps(k) = 2 g1 cos k + 2 g2 cos 2k (k in units of 1/d, d = spacing).
# Force F0 cos(w t + phi), potential energy -F x, drive strength K = F0 d/(hbar w).
# After whole periods hopping g_m acts as g_m J0(m K), times a phase set by phi.
# At J0(K)=0 a chain with
# g1 only refocuses exactly; with g2 a one-site packet has width
# sigma = 2 sqrt(2) |g2 J0(2K)| d t / hbar, and J0(2K) is never zero there.
# Chain tests use energies in units of hbar w and times in units of 1/w.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import j0, jv, jn_zeros


def chain_run(hops, K, phi, psi, periods, steps=400):
    """Direct real-space propagation; returns final state, means, variances."""
    size = len(psi)
    sites = np.arange(size) - size // 2
    ham = sum(g * (np.eye(size, k=m) + np.eye(size, k=-m))
              for m, g in enumerate(hops, 1))
    w, q = np.linalg.eigh(ham)
    dt = 2 * np.pi / steps
    hop = (q * np.exp(-1j * w * dt)) @ q.T
    psi = psi.astype(complex)
    means, variances = [], []
    for step in range(periods * steps):
        force = K * np.cos((step + 0.5) * dt + phi)
        kick = np.exp(0.5j * force * dt * sites)
        psi = kick * (hop @ (kick * psi))
        prob = np.abs(psi)**2
        mean = prob @ sites
        means.append(mean)
        variances.append(prob @ sites**2 - mean**2)
    assert prob[:4].sum() + prob[-4:].sum() < 1e-9   # chain ends not reached
    return psi, np.array(means), np.array(variances)


SIZE = 201
positions = np.arange(SIZE) - SIZE // 2
one_site = (positions == 0).astype(complex)
zeros = jn_zeros(0, 400)
K1 = zeros[0]
rng = np.random.default_rng(3)
packet = np.zeros(SIZE, complex)
packet[96:105] = rng.normal(size=9) + 1j * rng.normal(size=9)
packet /= np.linalg.norm(packet)
G1, G2, PERIODS = -0.8, 0.15, 6
tau_end = 2 * np.pi * PERIODS

# First-neighbour chain: an arbitrary packet returns at the zeros, not elsewhere
worst_loss = 0.0
for K in zeros[:3]:
    final, _, _ = chain_run([G1], K, 0.7, packet, PERIODS)
    worst_loss = max(worst_loss, 1 - abs(np.vdot(packet, final))**2)
assert worst_loss < 5e-5
final, _, _ = chain_run([G1], 1.5, 0.7, packet, PERIODS)
assert abs(np.vdot(packet, final))**2 < 0.5

# Second-neighbour-only chain localizes when J0(2K)=0: the cause is J0(2K)
final, _, _ = chain_run([0.0, G2], K1 / 2, 0.7, packet, PERIODS)
assert 1 - abs(np.vdot(packet, final))**2 < 5e-5

# One-site spreading at several drive strengths, zero field included
for K in (0.0, 1.0, K1, zeros[1], 3.3):
    _, _, var = chain_run([G1, G2], K, 0.4, one_site, PERIODS)
    law = 2 * tau_end**2 * ((G1 * j0(K))**2 + 4 * (G2 * j0(2 * K))**2)
    assert abs(var[-1] / law - 1) < 2e-3

# Gaussian packet with momentum k0: centre and variance at a zero of J0
s, k0, phi = 3.0, 0.5, 0.3
gauss = np.exp(-positions**2 / (4 * s**2) + 1j * k0 * positions)
gauss /= np.linalg.norm(gauss)
_, mean, var = chain_run([G1, G2], K1, phi, gauss, PERIODS)
theta = k0 - K1 * np.sin(phi)
C2, C4 = np.exp(-1 / (2 * s**2)), np.exp(-2 / s**2)
reach = 4 * G2 * j0(2 * K1) * tau_end
gauss_mean = -reach * C2 * np.sin(2 * theta)
gauss_var = s**2 + reach**2 * ((1 - C4 * np.cos(4 * theta)) / 2
                               - (C2 * np.sin(2 * theta))**2)
assert abs(mean[-1] - gauss_mean) < 5e-3
assert abs(var[-1] / gauss_var - 1) < 2e-3

# Doubled zeros: offsets fall towards zero, and 2 j_n lies between two zeros
n = np.arange(1, 401)
offset = zeros - (n - 0.25) * np.pi
assert np.all(offset > 0) and np.all(np.diff(offset) < 0)
half = zeros[:200]
assert np.all(2 * half > zeros[0::2]) and np.all(2 * half < zeros[1::2])
assert np.all(j0(2 * half) < 0)

# ---- Worked example: rough GaAs/AlGaAs-type superlattice, energies in eV, nm ----
well, barrier, V0, m_well, m_barrier = 6.5, 2.0, 0.30, 0.067, 0.095
freq, scatter_time, phonon, index = 2.0e12, 0.5e-12, 0.036, 3.6
d = well + barrier
hbar = const.hbar / const.e
photon = const.h * freq / const.e
omega = 2 * np.pi * freq


def kinetic(mass):
    return const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18


def bloch_matrix(k, cut):
    """Plane-wave Hamiltonian for an array of dimensionless wave numbers k."""
    g = np.arange(-cut, cut + 1)
    diff = g[:, None] - g[None, :]
    pot = V0 * barrier / d * np.sinc(diff * barrier / d)
    kin = kinetic(m_well) * ((k[:, None] + 2 * np.pi * g) / d)**2
    return pot + kin[:, :, None] * np.eye(len(g))


def matching_band(k_values, mass_b):
    """Lowest miniband from wave-function matching at the interfaces."""
    def rhs(E):
        a = np.sqrt(E / kinetic(m_well))
        b = np.sqrt((V0 - E) / kinetic(mass_b))
        xi = b * m_well / (a * mass_b)
        return (np.cos(a * well) * np.cosh(b * barrier)
                + 0.5 * (xi - 1 / xi) * np.sin(a * well) * np.sinh(b * barrier))
    grid = np.linspace(0.002, 0.2, 2000)
    table = rhs(grid)
    out = []
    for k in k_values:
        i = np.argmax(table < np.cos(k))
        assert i > 0
        out.append(brentq(lambda E: rhs(E) - np.cos(k), grid[i - 1], grid[i]))
    return np.array(out)


k_grid = -np.pi + 2 * np.pi * np.arange(32) / 32
bands = np.linalg.eigvalsh(bloch_matrix(k_grid, 30))
lowest = bands[:, 0]
assert np.max(np.abs(lowest - matching_band(k_grid, m_well))) < 1e-5
g = np.array([np.mean(lowest * np.cos(m * k_grid)) for m in range(7)])
heavy = matching_band(k_grid, m_barrier)
g_heavy = [np.mean(heavy * np.cos(m * k_grid)) for m in range(3)]
width = np.ptp(lowest)
gap = np.min(bands[:, 1] - bands[:, 0])
field = K1 * photon / d                       # V/nm

# Ten periods of the driven chain with the computed hopping energies
runs = 10
t_end = runs / freq
_, _, var_nn = chain_run([g[1] / photon], K1, 0, one_site, runs, 800)
_, _, var_nnn = chain_run([g[1] / photon, g[2] / photon], K1, 0,
                          one_site, runs, 800)
sigma_free = np.sqrt(2 * (g[1]**2 + 4 * g[2]**2)) * d * t_end / hbar
sigma_law = 2 * np.sqrt(2) * abs(g[2] * j0(2 * K1)) * d * t_end / hbar
sigma_sim = d * np.sqrt(var_nnn[-1])
assert abs(sigma_sim / sigma_law - 1) < 5e-3
# Breathing inside a period against quadrature of the hopping phase
t_fine = np.linspace(0, 2 * np.pi, 8001)
phase = np.exp(1j * K1 * np.sin(t_fine))
S1 = np.concatenate([[0], np.cumsum((phase[1:] + phase[:-1]) / 2)]) * t_fine[1]
breath = np.sqrt(2) * abs(g[1]) / photon * np.max(np.abs(S1)) * d
assert abs(d * np.sqrt(var_nn.max()) / breath - 1) < 2e-3
m_all = np.arange(2, 7)
rate2 = sigma_law / t_end * 1e-12
rate_all = np.sqrt(2 * np.sum((m_all * g[2:] * j0(m_all * K1))**2)) * d / hbar * 1e-12


def many_band_drive(frequency, steps):
    """One period of the full Schroedinger equation: effective hoppings, loss."""
    centre = (np.arange(6) + 0.5) * np.pi / 6
    dt = 1 / frequency / steps
    start = np.linalg.eigh(bloch_matrix(centre + K1, 9))[1][:, :, 0]
    psi = start.astype(complex)
    for step in range(steps):
        k = centre + K1 * np.cos(2 * np.pi * (step + 0.5) / steps)
        w, q = np.linalg.eigh(bloch_matrix(k, 9))
        coef = np.einsum('kgb,kg->kb', q, psi) * np.exp(-1j * w * dt / hbar)
        psi = np.einsum('kgb,kb->kg', q, coef)
    amp = np.sum(start * psi, axis=1)
    energy = -np.angle(amp * np.exp(1j * g[0] / frequency / hbar)) * hbar * frequency
    eff = [np.mean(energy * np.cos(m * centre)) for m in (1, 2)]
    return eff[0], eff[1], np.mean(1 - np.abs(amp)**2)


eff1, eff2, leak = many_band_drive(freq, 1000)
slow1, slow2, _ = many_band_drive(freq / 4, 4000)
target = g[2] * j0(2 * K1)
# Slow drive at the same K must approach the one-band result
assert abs(slow1) < 0.1 * abs(target)
assert abs(slow2 - target) < 0.1 * abs(target)


def scatter_factor(m, K, wt):
    orders = np.arange(-60, 61)
    return np.sum(jv(orders, m * K)**2 / (1 + (orders * wt)**2))


def scatter_direct(m, K, wt):
    """Mean squared free flight over random start phase and flight time."""
    t = np.linspace(0, 30 * wt, 12001)
    start = 2 * np.pi * np.arange(64) / 64
    f = np.exp(1j * m * K * np.sin(t[None, :] + start[:, None]))
    S = np.zeros_like(f)
    S[:, 1:] = np.cumsum((f[:, 1:] + f[:, :-1]) / 2, axis=1) * t[1]
    weight = np.mean(np.abs(S)**2, axis=0) * np.exp(-t / wt) / wt
    return np.sum((weight[1:] + weight[:-1]) / 2) * t[1] / (2 * wt**2)


wt = omega * scatter_time
for m in (1, 2):
    assert abs(scatter_direct(m, K1, wt) / scatter_factor(m, K1, wt) - 1) < 5e-3


def diffusion(m, K, tau):                     # cm^2/s, uniformly filled miniband
    return (2 * (m * g[m] * d * 1e-7 / hbar)**2 * tau
            * scatter_factor(m, K, omega * tau))


# The default absolute tolerance of brentq, 2e-12 s, is larger than this root, so
# tau_equal is not converged; the two coefficients are equal near 1.2 ps.
tau_equal = brentq(lambda tau: diffusion(1, K1, tau) / diffusion(2, K1, tau) - 1,
                   1e-14, 1e-9)
K_equal = brentq(lambda K: abs(g[1] * j0(K)) - 2 * abs(g[2] * j0(2 * K)),
                 K1, 1.2 * K1)
intensity = 0.5 * const.c * const.epsilon_0 * index * (field * 1e9)**2 * 1e-10

for i in range(3):
    print(f"zero {i+1} of J0: K = {zeros[i]:.4f}, J0(2K) = {j0(2*zeros[i]):.4f}")
print(f"first offset j_1 - 3 pi/4 = {offset[0]:.4f}")
print(f"test chain: g1, g2 = {G1}, {G2} hbar*omega; periods = {PERIODS}")
print(f"worst return loss, g1 only, three zeros = {worst_loss:.1e}")
print(f"Gaussian test: s = {s} sites, k0 = {k0} rad, phi = {phi} rad")
print(f"Gaussian centre, simulated / formula = {mean[-1]:.3f} / {gauss_mean:.3f} sites")
print(f"Gaussian variance, sim. / formula = {var[-1]:.3f} / {gauss_var:.3f} sites^2")
print(f"well, barrier, period = {well}, {barrier}, {d} nm")
print(f"barrier height (rough) = {V0:.2f} eV; mass = {m_well} m_e")
print(f"drive frequency = {freq/1e12:.1f} THz; period = {1e12/freq:.2f} ps")
print(f"photon energy = {photon*1e3:.3f} meV")
print(f"miniband width = {width*1e3:.2f} meV")
print(f"smallest direct gap to second miniband = {gap*1e3:.1f} meV")
print(f"g1 = {g[1]*1e3:.3f} meV")
print(f"g2 = {g[2]*1e3:.3f} meV")
print(f"g3 = {g[3]*1e3:.3f} meV")
print(f"field amplitude at first zero = {field*1e4:.2f} kV/cm")
print(f"energy drop per period F0*d = {field*d*1e3:.2f} meV")
print(f"g2*J0(2K) = {target*1e3:.4f} meV")
print(f"elapsed time, {runs} periods = {t_end*1e12:.2f} ps")
print(f"width without drive (g1 and g2) = {sigma_free:.1f} nm")
print(f"width driven, g1 only (numerical residue) = {d*np.sqrt(var_nn[-1]):.3f} nm")
print(f"largest width inside a period, g1 only = {breath:.2f} nm")
print(f"width driven, g1 and g2, simulated = {sigma_sim:.2f} nm")
print(f"width driven, g1 and g2, formula = {sigma_law:.2f} nm")
print(f"spreading rate from g2 alone = {rate2:.3f} nm/ps")
print(f"spreading rate from g2 to g6 = {rate_all:.3f} nm/ps")
print(f"many-band effective first hopping = {eff1*1e3:.4f} meV")
print(f"many-band effective second hopping = {eff2*1e3:.4f} meV")
print(f"same at a quarter of the frequency = {slow1*1e3:.4f}, {slow2*1e3:.4f} meV")
print(f"rough mean loss to higher minibands in one period, six wave numbers = {leak:.2e}")
print(f"barrier mass {m_barrier} m_e: g1 = {g_heavy[1]*1e3:.3f} meV")
print(f"barrier mass {m_barrier} m_e: g2 = {g_heavy[2]*1e3:.3f} meV")
print(f"field excess making g1 and g2 spreading equal = {100*(K_equal/K1-1):.2f} %")
print(f"thermal energy at 300 K = {const.k*300/const.e*1e3:.2f} meV")
print(f"optical phonon energy (rough input) = {phonon*1e3:.0f} meV")
print(f"miniband width / phonon energy = {width/phonon:.2f}")
print(f"intensity in crystal (rough index {index}) = {intensity:.2f} MW/cm^2")
print(f"scattering time (rough input) = {scatter_time*1e12:.2f} ps")
print(f"omega * scattering time = {wt:.2f}")
print(f"diffusion, no drive, g1 = {diffusion(1, 0, scatter_time):.2f} cm^2/s")
print(f"diffusion, first zero, g1 = {diffusion(1, K1, scatter_time):.3f} cm^2/s")
print(f"diffusion, first zero, g2 = {diffusion(2, K1, scatter_time):.3f} cm^2/s")
print(f"unconverged search for the scattering time of equal diffusion = {tau_equal*1e12:.2f} ps")
print("all assertions hold")
```

Running it gives:

```
zero 1 of J0: K = 2.4048, J0(2K) = -0.2375
zero 2 of J0: K = 5.5201, J0(2K) = -0.1640
zero 3 of J0: K = 8.6537, J0(2K) = -0.1326
first offset j_1 - 3 pi/4 = 0.0486
test chain: g1, g2 = -0.8, 0.15 hbar*omega; periods = 6
worst return loss, g1 only, three zeros = 4.2e-06
Gaussian test: s = 3.0 sites, k0 = 0.5 rad, phi = 0.3 rad
Gaussian centre, simulated / formula = -2.079 / -2.079 sites
Gaussian variance, sim. / formula = 11.423 / 11.422 sites^2
well, barrier, period = 6.5, 2.0, 8.5 nm
barrier height (rough) = 0.30 eV; mass = 0.067 m_e
drive frequency = 2.0 THz; period = 0.50 ps
photon energy = 8.271 meV
miniband width = 36.17 meV
smallest direct gap to second miniband = 106.5 meV
g1 = -8.868 meV
g2 = 0.945 meV
g3 = -0.166 meV
field amplitude at first zero = 23.40 kV/cm
energy drop per period F0*d = 19.89 meV
g2*J0(2K) = -0.2246 meV
elapsed time, 10 periods = 5.00 ps
width without drive (g1 and g2) = 828.0 nm
width driven, g1 only (numerical residue) = 0.005 nm
largest width inside a period, g1 only = 30.36 nm
width driven, g1 and g2, simulated = 41.01 nm
width driven, g1 and g2, formula = 41.01 nm
spreading rate from g2 alone = 8.202 nm/ps
spreading rate from g2 to g6 = 8.644 nm/ps
many-band effective first hopping = 0.0321 meV
many-band effective second hopping = -0.2192 meV
same at a quarter of the frequency = 0.0021, -0.2242 meV
rough mean loss to higher minibands in one period, six wave numbers = 7.57e-05
barrier mass 0.095 m_e: g1 = -6.781 meV
barrier mass 0.095 m_e: g2 = 0.579 meV
field excess making g1 and g2 spreading equal = 3.27 %
thermal energy at 300 K = 25.85 meV
optical phonon energy (rough input) = 36 meV
miniband width / phonon energy = 1.00
intensity in crystal (rough index 3.6) = 2.62 MW/cm^2
scattering time (rough input) = 0.50 ps
omega * scattering time = 6.28
diffusion, no drive, g1 = 131.14 cm^2/s
diffusion, first zero, g1 = 2.085 cm^2/s
diffusion, first zero, g2 = 0.373 cm^2/s
unconverged search for the scattering time of equal diffusion = 1.88 ps
all assertions hold
```
